# Energy linearization as Hermite interpolation and its eigenvalue error: verification in Python

```python
"""
Result under test: a radial basis made of u(r,E) and its energy derivatives at
chosen energies E_i (m_i functions at E_i) is Hermite interpolation in energy.
With w(e) = prod (e - E_i)^m_i the wave-function error is w*q, q a divided
difference. Near a node where A is invertible on the complement of P in the
basis, the variational eigenvalue error is w^2 * K(e) + O(w^3).

Symbols (Hartree atomic units): u(r,E) regular s solution for V = -Z/r with
u = r + ... at the origin; R sphere radius; D = u'(R)/u(R) at the exact level e;
a, b energy and overlap forms; A = a - e*b; P the interpolant of u(r,e).
"""
from functools import lru_cache
import numpy as np
from mpmath import mp, mpf
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.constants import physical_constants
from scipy.linalg import eigh

mp.dps = 50
Z, R, R_WALL = 2, mpf(2), mpf(4)
E1, E2 = mpf(1) / 2, mpf(-2)
TERMS = 90


def gauss(low, high, count=40):
    """High-precision Gauss-Legendre points and weights."""
    points, weights = [], []
    for start in leggauss(count)[0]:
        x = mpf(float(start))
        for _ in range(4):
            p0, p1 = mpf(1), x
            for n in range(2, count + 1):
                p0, p1 = p1, ((2 * n - 1) * x * p1 - (n - 1) * p0) / n
            dp = count * (x * p1 - p0) / (x * x - 1)
            x -= p1 / dp
        points.append(low + (high - low) * (x + 1) / 2)
        weights.append((high - low) / ((1 - x * x) * dp * dp))
    return points, weights


pts, wts = gauss(mpf(0), R)
r_in = np.array(pts + [R], dtype=object)          # last point is the surface
w_in = np.array(wts + [mpf(0)], dtype=object)
POWERS = np.array([[r ** (j + 1) for r in r_in] for j in range(TERMS)], dtype=object)
SLOPES = np.array([[(j + 1) * r ** j for r in r_in] for j in range(TERMS)], dtype=object)


def series(energy, order=0):
    """Power-series coefficients of the order-th energy derivative of u."""
    previous = None
    for m in range(order + 1):
        c = [mpf(1 if m == 0 else 0)]
        for j in range(1, TERMS):
            s = -2 * Z * c[j - 1]
            if j > 1:
                s -= 2 * energy * c[j - 2]
                if m > 0:
                    s -= 2 * m * previous[j - 2]
            c.append(s / (j * (j + 1)))
        previous = c
    return previous


def on_grid(coefficients):
    c = np.array(coefficients, dtype=object)
    return np.dot(c, POWERS), np.dot(c, SLOPES)


def forms(values, slopes, weights, radii):
    """Energy form (gradient kinetic energy) and overlap form."""
    potential = weights * (-Z) / radii
    a = np.dot(slopes * weights, slopes.T) / 2 + np.dot(values * potential, values.T)
    return a, np.dot(values * weights, values.T)


@lru_cache(maxsize=None)
def sphere_basis(nodes):
    functions = [on_grid(series(e, k)) for e, m in nodes for k in range(m)]
    values = np.array([f[0] for f in functions], dtype=object)
    slopes = np.array([f[1] for f in functions], dtype=object)
    a, b = forms(values, slopes, w_in, r_in)
    return values, slopes, a, b


def log_derivative(energy):
    value, slope = on_grid(series(energy))
    return slope[-1] / value[-1]


def with_surface(a, values, d):
    edge = values[:, -1]
    return a - np.outer(edge, edge) * (d / 2)


def nearest_shift(a, b, energy):
    """Ritz value nearest to energy, minus energy, by inverse iteration."""
    shifted = mp.matrix((a - b * energy).tolist())
    overlap = mp.matrix(b.tolist())
    x = mp.ones(len(b), 1)
    for _ in range(8):
        x = mp.lu_solve(shifted, overlap * x)
        x = x / mp.norm(x)
    return (x.T * shifted * x)[0, 0] / (x.T * overlap * x)[0, 0]


def ritz_error(nodes, energy):
    values, _, a, b = sphere_basis(nodes)
    return nearest_shift(with_surface(a, values, log_derivative(energy)), b, energy)


def ritz_levels(nodes, energy):
    values, _, a, b = sphere_basis(nodes)
    a = with_surface(a, values, log_derivative(energy))
    return eigh(a.astype(float), b.astype(float), eigvals_only=True)


def reference_levels(energy, size=18):
    """Independent spectrum for the same D from a polynomial basis r*P_j."""
    x, weight = leggauss(60)
    radius = float(R)
    r, weight = radius * (x + 1) / 2, weight * radius / 2
    polys = [Legendre.basis(j) for j in range(size)]
    f = np.array([r * p(x) for p in polys])
    g = np.array([p(x) + r * p.deriv()(x) * 2 / radius for p in polys])
    edge = np.array([radius * p(1.0) for p in polys])
    a = (g * weight) @ g.T / 2 - (f * weight * Z / r) @ f.T
    a -= float(log_derivative(energy)) / 2 * np.outer(edge, edge)
    return eigh(a, (f * weight) @ f.T, eigvals_only=True)


def w_mixed(energy):
    return (energy - E1) ** 2 * (energy - E2)


def contour_q(energy, count=80):
    """Divided difference u[E1,E1,E2,energy] from a contour integral in E."""
    total = np.array([mpf(0)] * TERMS, dtype=object)
    centre, radius = mpf(-1) / 2, 6
    for k in range(count):
        step = radius * mp.expjpi(mpf(2 * k) / count)
        z = centre + step
        factor = step / (w_mixed(z) * (z - energy) * count)
        total = total + np.array(series(z), dtype=object) * factor
    return on_grid([mp.re(t) for t in total])


LAPW = ((E1, 2),)
SECOND = ((E1, 3),)
MIXED = ((E1, 2), (E2, 1))


def interpolant(energy):
    result = []
    for part in sphere_basis(MIXED)[:2]:          # values, then slopes
        u1, udot1, u2 = part
        second = ((u2 - u1) / (E2 - E1) - udot1) / (E2 - E1)
        result.append(u1 + udot1 * (energy - E1) + second * (energy - E1) ** 2)
    return result


def error_factor(energy, complement):
    """K(energy), and the Rayleigh error of P both directly and from q."""
    p, q = interpolant(energy), contour_q(energy)
    values, slopes = sphere_basis(MIXED)[:2]
    v = np.array([p[0], q[0]] + [values[i] for i in complement], dtype=object)
    s = np.array([p[1], q[1]] + [slopes[i] for i in complement], dtype=object)
    a, b = forms(v, s, w_in, r_in)
    A = with_surface(a, v, log_derivative(energy)) - b * energy
    coupling = mp.matrix(A[2:, 1].tolist())
    solved = mp.lu_solve(mp.matrix(A[2:, 2:].tolist()), coupling)
    k = (A[1, 1] - (coupling.T * solved)[0, 0]) / b[0, 0]
    return k, A[0, 0] / b[0, 0], w_mixed(energy) ** 2 * A[1, 1] / b[0, 0]


# ---- interpolation remainder and its mean-value range -----------------------
e_test = mpf(9) / 10
exact_u = on_grid(series(e_test))[0]
difference = exact_u - interpolant(e_test)[0]
q_test = contour_q(e_test)[0]
assert max(abs(t) for t in difference - q_test * w_mixed(e_test)) < mpf(10) ** -30
third = np.array([on_grid(series(E2 + (e_test - E2) * k / 29, 3))[0]
                  for k in range(30)], dtype=object)
low3, high3 = np.min(third, axis=0) / 6, np.max(third, axis=0) / 6
assert all(lo <= q <= hi for lo, q, hi in zip(low3, q_test, high3))

print("model: V=-Z/r, l=0, Z = %d, R = %.1f bohr" % (Z, float(R)))
print("nodes: E1 = %.2f, E2 = %.2f hartree" % (float(E1), float(E2)))
print("at r=R, e = %.2f hartree (u in bohr):" % float(e_test))
print("  u(R,e) = %.8f   P(R,e) = %.8f" % (exact_u[-1], interpolant(e_test)[0][-1]))
print("  u-P = %.6e   w = %.6f hartree^3" % (difference[-1], w_mixed(e_test)))
print("  q(R) = %.6e bohr/hartree^3 (contour)" % q_test[-1])
print("  range of u'''(E)/6 at R: %.4e to %.4e" % (low3[-1], high3[-1]))

# ---- exact Rayleigh identity for the interpolant ----------------------------
_, direct, from_q = error_factor(e_test, (1, 2))
assert abs(direct / from_q - 1) < mpf(10) ** -20
print("  Rayleigh error of P alone = %.6e hartree" % direct)

# ---- orders of the eigenvalue error for several sets ------------------------
h = mpf(10) ** -4
cases = [("u(E1)", ((E1, 1),), E1, 2), ("u,udot(E1)", LAPW, E1, 4),
         ("u,udot,uddot(E1)", SECOND, E1, 6),
         ("u,udot(E1),u(E2)", MIXED, E1, 4), ("u,udot(E1),u(E2)", MIXED, E2, 2),
         ("u,udot at E1 and E2", ((E1, 2), (E2, 2)), E2, 4)]
print("measured order of the eigenvalue error near a node:")
for name, nodes, place, expected in cases:
    order = mp.log(abs(ritz_error(nodes, place + 2 * h) / ritz_error(nodes, place + h)), 2)
    assert abs(order - expected) < 0.02, (name, order)
    print("  %-20s near %5.2f: %.4f" % (name, place, order))

# ---- prefactor K close to each node -----------------------------------------
for place, complement in ((E1, (1, 2)), (E2, (0, 1))):
    e = place + mpf(10) ** -5
    k = error_factor(e, complement)[0]
    ratio = ritz_error(MIXED, e) / (w_mixed(e) ** 2 * k)
    assert abs(ratio - 1) < 1e-3, ratio
    print("K near %5.2f = %.6e hartree^-5, error/(w^2 K) = %.7f" % (place, k, ratio))

# ---- sweep of the exact level through both ranges ---------------------------
upper = [mpf(n) / 10 for n in (1, 3, 7, 9)]
lower = [mpf(n) / 100 for n in (-206, -202, -198, -195)]
print("upper range, errors in hartree (D in 1/bohr):")
print("   e      D        {u,ud}      {u,ud,udd}   {u,ud,u2}    w^2 K")
for e in upper + lower:
    levels = reference_levels(e)
    assert min(abs(levels - float(e))) < 1e-8
    assert np.all(ritz_levels(MIXED, e) >= levels[:3] - 1e-8)
    error = ritz_error(MIXED, e)
    assert error > 0
    is_upper = e in upper
    predicted = w_mixed(e) ** 2 * error_factor(e, (1, 2) if is_upper else (0, 1))[0]
    if e == lower[0]:
        print("lower range, errors in hartree:")
        print("   e      D        {u,ud,u2}    w^2 K")
    if is_upper:
        print("%5.2f %8.4f %12.4e %12.4e %12.4e %12.4e" % (
            e, log_derivative(e), ritz_error(LAPW, e), ritz_error(SECOND, e),
            error, predicted))
    else:
        print("%5.2f %8.4f %12.4e %12.4e" % (e, log_derivative(e), error, predicted))

e_low = lower[1]
print("lowest level from {u,ud} alone, exact %.2f: %.5f hartree"
      % (e_low, ritz_levels(LAPW, e_low)[0]))
print("levels for e = 0.90, exact: %.6f %.6f %.6f hartree"
      % tuple(reference_levels(e_test)[:3]))
print("  Ritz {u,ud,u2}: %.6f %.6f %.6f hartree" % tuple(ritz_levels(MIXED, e_test)))
print("  Ritz {u,ud}: %.6f %.6f hartree" % tuple(ritz_levels(LAPW, e_test)))
to_mev = 1000 * physical_constants["Hartree energy in eV"][0]
print("error at e = 0.90 with {u,ud,u2}: %.5f meV" % (float(ritz_error(MIXED, e_test)) * to_mev))

# ---- sphere joined to an outer region ending at a hard wall -----------------
pts, wts = gauss(R, R_WALL)
r_out, w_out = np.array(pts, dtype=object), np.array(wts, dtype=object)
LENGTH = R_WALL - R
x_out = (r_out - R) / LENGTH


def outer(j):
    """x^j (1-x) and its r derivative; zero at the wall."""
    slope = x_out ** j * (-(j + 1))
    if j > 0:
        slope = slope + x_out ** (j - 1) * j
    return np.array([x_out ** j * (1 - x_out), slope / LENGTH], dtype=object)


def matched_error(nodes, energy, first):
    """first=2: value and slope continuous; first=1: value only."""
    values, slopes = sphere_basis(nodes)[:2]
    rows = []
    for v, s in zip(values, slopes):
        tail = (outer(0) + outer(1)) * v[-1] + outer(1) * (LENGTH * s[-1])
        rows.append((np.concatenate([v, tail[0]]), np.concatenate([s, tail[1]])))
    for j in range(first, 17):
        f = outer(j)
        rows.append((np.concatenate([r_in * 0, f[0]]), np.concatenate([r_in * 0, f[1]])))
    a, b = forms(np.array([t[0] for t in rows], dtype=object),
                 np.array([t[1] for t in rows], dtype=object),
                 np.concatenate([w_in, w_out]), np.concatenate([r_in, r_out]))
    return nearest_shift(a, b, energy)


def at_wall(energy):
    return sum(c * R_WALL ** (j + 1) for j, c in enumerate(series(energy)))


e_wall = mp.findroot(at_wall, (mpf("-0.35"), mpf("-0.33")))
print("hard wall at %.1f bohr: second exact s level e = %.8f hartree" % (R_WALL, e_wall))
step = mpf(10) ** -3
for first, label in ((2, "value and slope"), (1, "value only")):
    orders = []
    for make, expected in ((lambda d: ((e_wall - d, 2), (E2, 1)), 4),
                           (lambda d: ((E1, 2), (e_wall - d, 1)), 2)):
        big = matched_error(make(2 * step), e_wall, first)
        small = matched_error(make(step), e_wall, first)
        orders.append(mp.log(abs(big / small), 2))
        assert abs(orders[-1] - expected) < 0.05, (label, orders)
    sample = matched_error(((mpf(0), 2), (E2, 1)), e_wall, first)
    print("  matching %s: orders %.3f (E1), %.3f (E2)" % (label, orders[0], orders[1]))
    print("    error with E1 = 0, E2 = -2: %.4e hartree" % sample)

print("tests ok")
```

It prints:

```
model: V=-Z/r, l=0, Z = 2, R = 2.0 bohr
nodes: E1 = 0.50, E2 = -2.00 hartree
at r=R, e = 0.90 hartree (u in bohr):
  u(R,e) = -0.11058019   P(R,e) = -0.09813998
  u-P = -1.244021e-02   w = 0.464000 hartree^3
  q(R) = -2.681081e-02 bohr/hartree^3 (contour)
  range of u'''(E)/6 at R: -8.0411e-02 to -1.2716e-02
  Rayleigh error of P alone = 7.746264e-03 hartree
measured order of the eigenvalue error near a node:
  u(E1)                near  0.50: 2.0001
  u,udot(E1)           near  0.50: 3.9996
  u,udot,uddot(E1)     near  0.50: 5.9996
  u,udot(E1),u(E2)     near  0.50: 4.0001
  u,udot(E1),u(E2)     near -2.00: 2.0000
  u,udot at E1 and E2  near -2.00: 3.9999
K near  0.50 = 1.065689e-03 hartree^-5, error/(w^2 K) = 1.0000000
K near -2.00 = 7.004242e-03 hartree^-5, error/(w^2 K) = 0.9999962
upper range, errors in hartree (D in 1/bohr):
   e      D        {u,ud}      {u,ud,udd}   {u,ud,u2}    w^2 K
 0.10  -0.3702  -7.0448e-05  -2.0451e-04   1.4597e-04   1.4838e-04
 0.30  -0.7710  -3.2229e-06   1.7770e-06   9.8862e-06   9.9279e-06
 0.70  -1.9469  -9.2394e-07   4.2871e-07   1.1429e-05   1.1476e-05
 0.90  -2.9126   3.4480e-06   1.9850e-05   1.9511e-04   1.9803e-04
lower range, errors in hartree:
   e      D        {u,ud,u2}    w^2 K
-2.06  -0.0302   9.9244e-04   9.7599e-04
-2.02  -0.7899   1.0997e-04   1.0921e-04
-1.98  -2.8052   1.0863e-04   1.0956e-04
-1.95 -10.4900   6.6797e-04   6.8440e-04
lowest level from {u,ud} alone, exact -2.02: 0.30846 hartree
levels for e = 0.90, exact: -1.978871 0.900000 5.579591 hartree
  Ritz {u,ud,u2}: -1.978750 0.900195 12.993300 hartree
  Ritz {u,ud}: 0.900003 10.960544 hartree
error at e = 0.90 with {u,ud,u2}: 5.30917 meV
hard wall at 4.0 bohr: second exact s level e = -0.33895489 hartree
  matching value and slope: orders 3.999 (E1), 1.997 (E2)
    error with E1 = 0, E2 = -2: 1.8464e-05 hartree
  matching value only: orders 3.999 (E1), 1.998 (E2)
    error with E1 = 0, E2 = -2: 1.7741e-05 hartree
tests ok
```
